# Trap Occupation under a Fast Sinusoidal Drain Voltage: test program

```python
# Result under test: a trap with capture rate c = c_q exp((V-V_q)/V_0) and
# constant emission rate e, driven by V = V_q + V_a cos(w t), has mean capture
# rate C = c_q I0(z), z = V_a/V_0. For C*T << 1 (T = period) its occupation is
# f0 = C/(C+e); at every frequency the true mean occupation is at most f0.
# c_q: capture rate at the bias V_q; V_0: voltage for a factor of Euler's number.
# Material values are rough values for 4H-SiC; trap values are chosen.
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import iv, erf

# ---------- unit conversions to atomic units ----------
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
bohr_m = sc.physical_constants["Bohr radius"][0]
time_s = sc.physical_constants["atomic unit of time"][0]
field_MVcm = sc.physical_constants["atomic unit of electric field"][0] / 1e8
cm = 0.01 / bohr_m
kB_au = sc.k / sc.e / hartree_eV

# ---------- inputs ----------
V_q, V_a, V_0 = 50.0, 40.0, 8.0            # V
c_q = 1.0                                  # 1/s
freq = 2.0e9                               # Hz
temp = 400.0                               # K
E_t = 0.85                                 # eV
sigma = 1.0e-15                            # cm2
masses = np.array([0.58, 0.31, 0.33])      # electron masses
valleys = 3
kappa = 9.7
doping = 1.0e17                            # cm-3
channel_nm = 250.0
gate_drain_nm = 1500.0
trap_sheet = 3.0e11                        # cm-2
trap_field = 0.2                           # MV/cm at the voltage peak
gate_peak_neg, gate_amp, gate_scale = 8.0, 4.0, 8.0   # V
critical_field = 3.0                       # MV/cm
v_sat = 2.0e7                              # cm/s
m_dos = float(np.prod(masses) ** (1 / 3))
m_tunnel = 0.33
z = V_a / V_0

theta = 2 * np.pi * (np.arange(4000) + 0.5) / 4000


def cycle_mean(values):
    return float(np.mean(values))


# ---------- Bessel average: quadrature, power series, library ----------
for zz in (0.3, 1.0, 5.0, 12.0):
    direct = cycle_mean(np.exp(zz * np.cos(theta)))
    series = sum((zz / 2) ** (2 * k) / math.factorial(k) ** 2 for k in range(60))
    assert abs(direct / iv(0, zz) - 1) < 1e-11
    assert abs(direct / series - 1) < 1e-11
for zz in (5.0, 20.0):
    log_mean = math.log(cycle_mean(np.exp(zz * np.cos(theta))))
    assert abs(log_mean - zz + 0.5 * math.log(2 * np.pi * zz)) < 0.15 / zz
y_gate = gate_amp / gate_scale
for phase in (0.0, 1.1, np.pi):
    direct = cycle_mean(np.exp(z * np.cos(theta) + y_gate * np.cos(theta + phase)))
    assert abs(direct / iv(0, abs(z + y_gate * np.exp(1j * phase))) - 1) < 1e-11


def share_near_peak(zz):
    """Share of all capture that occurs within V_0 of the voltage peak."""
    def weight(a):
        return math.exp(zz * (math.cos(a) - 1))
    edge = math.acos(1 - 1 / zz)
    inner = quad(weight, 0, edge)[0]
    return inner / (inner + quad(weight, edge, np.pi)[0])


assert abs(share_near_peak(50.0) - erf(1)) < 0.01


# ---------- emission rate from detailed balance ----------
def band_density(kT):
    return 2 * valleys * (m_dos * kT / (2 * np.pi)) ** 1.5


def mean_speed(kT):
    return math.sqrt(8 * kT / (np.pi * m_dos))


def emission_rate(T):
    kT = kB_au * T
    rate = sigma * cm**2 * mean_speed(kT) * band_density(kT)
    return rate * math.exp(-E_t / hartree_eV / kT) / time_s


kT = kB_au * temp
e = emission_rate(temp)
speed_num = quad(lambda x: x**3 * math.exp(-x * x / 2), 0, 20)[0]
speed_den = quad(lambda x: x**2 * math.exp(-x * x / 2), 0, 20)[0]
assert abs(speed_num / speed_den * math.sqrt(kT / m_dos) / mean_speed(kT) - 1) < 1e-8
# In equilibrium the rates must reproduce the Fermi occupation of the trap.
mu = -0.80 / hartree_eV
dos_prefactor = valleys * math.sqrt(2) * m_dos**1.5 / np.pi**2
n_eq = dos_prefactor * kT**1.5 * quad(
    lambda q: 2 * q * q / (math.exp(q * q - mu / kT) + 1), 0, 7)[0]
capture_eq = sigma * cm**2 * mean_speed(kT) * n_eq / time_s
fermi = 1 / (1 + math.exp((-E_t / hartree_eV - mu) / kT))
assert abs(capture_eq / (capture_eq + e) - fermi) < 1e-7

# ---------- main results ----------
enhancement = float(iv(0, z))
C = c_q * enhancement
f_dc = c_q / (c_q + e)
f_rf = C / (C + e)
V_eq = V_q + V_0 * math.log(enhancement)
V_peak = V_q + V_a
c_cycle = c_q * np.exp(z * np.cos(theta))
f_slow = cycle_mean(c_cycle / (c_cycle + e))


def ripple_square(f_drive):
    """Mean square of the periodic part of the integrated capture rate."""
    n = np.arange(1, 60)
    return float(2 * (c_q / (2 * np.pi * f_drive)) ** 2 * np.sum(iv(n, z)**2 / n**2))


def periodic_state(f_drive):
    """Integrate the rate equation over one period and close the cycle."""
    period = 1 / f_drive

    def rhs(t, s):
        c = c_q * math.exp(z * math.cos(2 * np.pi * f_drive * t))
        return [-(c + e) * s[0], c - (c + e) * s[1], s[0], s[1]]

    sol = solve_ivp(rhs, (0, period), [1.0, 0.0, 0.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-13,
                    t_eval=np.linspace(0, period, 201))
    assert sol.success
    a, b, int_a, int_b = sol.y
    start = b[-1] / (1 - a[-1])
    mean = (start * int_a[-1] + int_b[-1]) / period
    return mean, start * a + b, a[-1]


demo = {}
for f_drive in (200.0, 100.0, 20.0):
    mean, wave, factor = periodic_state(f_drive)
    demo[f_drive] = mean
    assert abs(factor / math.exp(-(C + e) / f_drive) - 1) < 1e-7
    ratio = (1 - wave) / (1 - f_rf)
    limit = C / f_drive
    assert ratio.min() > math.exp(-limit) and ratio.max() < math.exp(limit)
    assert mean < f_rf
for f_drive, tol in ((100.0, 0.015), (200.0, 0.004)):
    predicted = -(1 - f_rf) * ripple_square(f_drive)
    assert abs((demo[f_drive] - f_rf) / predicted - 1) < tol
slow_numeric = periodic_state(0.01)[0]
assert abs(slow_numeric - f_slow) < 1e-3
assert f_rf - f_slow > 0.05     # the two limits are clearly distinct here

# ---------- field effects on emission ----------
depth_kT = E_t / hartree_eV / kT


def tunnel_exponent(field):
    """Best gain from thermal excitation followed by barrier tunnelling."""
    F = field / field_MVcm
    k = 4 * math.sqrt(2 * m_tunnel) * kT**1.5 / (3 * F)
    res = minimize_scalar(lambda x: -(x - k * x**1.5), bounds=(0, depth_kT),
                          method="bounded", options={"xatol": 1e-9})
    return -res.fun


F_trap = trap_field / field_MVcm
tunnel_formula = F_trap**2 / (24 * m_tunnel * kT**3)
assert abs(tunnel_exponent(trap_field) / tunnel_formula - 1) < 1e-6
lowering = 2 * math.sqrt(F_trap / kappa)
r_top = 1 / math.sqrt(kappa * F_trap)
top = minimize_scalar(lambda x: 1 / (kappa * x * r_top) + F_trap * x * r_top,
                      bounds=(0.1, 10), method="bounded", options={"xatol": 1e-8})
assert abs(top.fun / lowering - 1) < 1e-8
relative_field = (V_q + V_a * np.cos(theta)) / V_peak
e_tunnel = e * cycle_mean(np.exp(tunnel_formula * relative_field**2))
e_attract = e * cycle_mean(np.exp(lowering * np.sqrt(relative_field) / kT))

# ---------- other neglected effects ----------
# The feedback estimate treats the local potential shift as an equal shift of
# the drain voltage. A smaller local voltage scale gives stronger feedback.
V_dg = V_peak + gate_peak_neg
edge_field = math.sqrt(8 * np.pi * doping / cm**3 * V_dg / hartree_eV / kappa) * field_MVcm
edge_SI = math.sqrt(2 * sc.e * doping * 1e6 * V_dg / (kappa * sc.epsilon_0)) / 1e8
assert abs(edge_field / edge_SI - 1) < 1e-6
depletion_nm = 2 * V_dg / (edge_field * 1e8) * 1e9
assert depletion_nm < gate_drain_nm
full_shift = 4 * np.pi * trap_sheet / cm**2 * channel_nm * 1e-7 * cm / kappa * hartree_eV
shift_SI = sc.e * trap_sheet * 1e4 * channel_nm * 1e-9 / (kappa * sc.epsilon_0)
assert abs(full_shift / shift_SI - 1) < 1e-6


def feedback_balance(f):
    c = C * math.exp(-f * full_shift / V_0)
    return f - c / (c + e)


f_feedback = brentq(feedback_balance, 0, 1)
gate_factor = float(iv(0, abs(z - y_gate)))
harmonic_factor = cycle_mean(np.exp(z * (np.cos(theta) + 0.1 * np.cos(2 * theta))))
transit_s = gate_drain_nm * 1e-7 / v_sat
transit_factor = float(iv(0, z * np.sinc(freq * transit_s)))
nodes, weights = np.polynomial.legendre.leggauss(40)
phi = 2 * np.pi * (np.arange(80) + 0.5) / 80
sin2 = (1 - nodes**2)[:, None]
inv_mass = (nodes[:, None]**2 / masses[0] + sin2 * np.cos(phi)**2 / masses[1]
            + sin2 * np.sin(phi)**2 / masses[2])
angular = float(np.sum(weights[:, None] * np.sqrt(inv_mass)) / (2 * len(phi)))
speed_ratio = angular * math.sqrt(m_dos)
N_c = band_density(kT) * cm**3
speed_cms = mean_speed(kT) / cm / time_s
peak_density = c_q * math.exp(z) / (sigma * speed_cms)
channel_sheet = doping * channel_nm * 1e-7


def occupation(capture, emission):
    return capture / (capture + emission)


# ---------- printed numbers ----------
print(f"Bias, swing amplitude, V_0: {V_q:.0f}, {V_a:.0f}, {V_0:.0f} V")
print(f"Drive frequency: {freq/1e9:.1f} GHz; temperature: {temp:.0f} K")
print(f"Trap depth: {E_t:.2f} eV; cross-section: {sigma:.1e} cm2")
print(f"Rough electron masses: {masses[0]}, {masses[1]}, {masses[2]} m_e; valleys: {valleys}")
print(f"Density-of-states mass: {m_dos:.3f} m_e; permittivity ratio: {kappa}")
print(f"Thermal speed: {speed_cms:.3e} cm/s; N_c: {N_c:.3e} cm-3")
print(f"Emission rate e: {e:.3f} 1/s; capture rate at bias c_q: {c_q:.3f} 1/s")
print(f"z = V_a/V_0: {z:.3f}; enhancement I0(z): {enhancement:.4f}")
print(f"Mean capture rate C: {C:.3f} 1/s; peak rate: {c_q*math.exp(z):.2f} 1/s")
print(f"Occupation without drive: {f_dc:.4f}; with fast drive f0: {f_rf:.4f}")
print(f"Equivalent dc voltage: {V_eq:.2f} V; peak voltage: {V_peak:.1f} V")
print(f"Large-z estimate of equivalent voltage: {V_peak-V_0/2*math.log(2*np.pi*z):.2f} V")
print(f"Capture share within V_0 of peak: {share_near_peak(z):.4f}; large-z limit: {erf(1):.4f}")
print(f"Fraction of cycle within V_0 of peak: {math.acos(1-1/z)/np.pi:.4f}")
print(f"Filling time constant under drive: {1e3/(C+e):.2f} ms; recovery time constant: {1e3/(c_q+e):.2f} ms")
print(f"C*T at the drive frequency: {C/freq:.3e}")
print(f"Predicted mean shift at drive frequency: {-(1-f_rf)*ripple_square(freq):.2e}")
for f_drive in (200.0, 100.0, 20.0):
    print(f"{f_drive:.0f} Hz: C*T {C/f_drive:.4f}; integrated mean f {demo[f_drive]:.6f}")
    print(f"  shift from f0: {demo[f_drive]-f_rf:.4e}; "
          f"second-order formula: {-(1-f_rf)*ripple_square(f_drive):.4e}")
print(f"Slow limit of mean f: {f_slow:.5f}; integrated at 0.01 Hz: {slow_numeric:.5f}")
print(f"Trap sheet density: {trap_sheet:.1e} cm-2; channel sheet density: {channel_sheet:.2e} cm-2")
print(f"Rough current loss: {100*f_dc*trap_sheet/channel_sheet:.2f} % undriven, "
      f"{100*f_rf*trap_sheet/channel_sheet:.2f} % driven")
print("NEGLECTED EFFECTS")
print(f"Doping: {doping:.1e} cm-3; channel: {channel_nm:.0f} nm; gate-drain gap: {gate_drain_nm:.0f} nm")
print(f"Peak drain-gate voltage: {V_dg:.0f} V; depletion length: {depletion_nm:.0f} nm")
print(f"Gate-edge field: {edge_field:.3f} MV/cm; rough critical field: {critical_field:.1f} MV/cm")
print(f"Peak field at trap: {trap_field:.2f} MV/cm; tunnelling mass: {m_tunnel} m_e")
print(f"Tunnelling, exponential only (prefactor depends on the model): mean emission factor {e_tunnel/e:.4f}; f {occupation(C,e_tunnel):.4f}")
print(f"Tunnelling exponential at gate-edge field, without prefactor: {math.exp(tunnel_exponent(edge_field)):.2e}")
print(f"Attractive trap: barrier lowering at peak {lowering*hartree_eV:.4f} eV")
print(f"  mean emission factor, overstated by using the full lowering in all directions: {e_attract/e:.2f}; f {occupation(C,e_attract):.4f}")
print(f"Trapped-charge shift if full: {full_shift:.3f} V; f with feedback, if it acts as an equal drain-voltage shift: {f_feedback:.4f}")
print(f"Gate amplitude {gate_amp:.0f} V, scale {gate_scale:.0f} V, antiphase: "
      f"factor {gate_factor:.3f}; f {occupation(c_q*gate_factor,e):.4f}")
print(f"10 % second harmonic: factor {harmonic_factor:.3f}; f {occupation(c_q*harmonic_factor,e):.4f}")
print(f"Rough saturation speed: {v_sat:.1e} cm/s; transit time: {transit_s*1e12:.2f} ps")
print(f"Change of I0 from transit averaging: {100*(transit_factor/enhancement-1):.3f} %")
for T_new in (temp - 10, temp + 10):
    e_new = emission_rate(T_new)
    print(f"At {T_new:.0f} K: e {e_new:.3f} 1/s; f {occupation(C,e_new):.4f}")
print(f"Anisotropic mass: change of thermal speed {100*(speed_ratio-1):.2f} %")
print(f"Degeneracy measure doping/N_c: {doping/N_c:.2e}")
print(f"Electron density needed for peak capture: {peak_density:.2e} cm-3")
print("all tests passed")
```

It prints:

```
Bias, swing amplitude, V_0: 50, 40, 8 V
Drive frequency: 2.0 GHz; temperature: 400 K
Trap depth: 0.85 eV; cross-section: 1.0e-15 cm2
Rough electron masses: 0.58, 0.31, 0.33 m_e; valleys: 3
Density-of-states mass: 0.390 m_e; permittivity ratio: 9.7
Thermal speed: 1.990e+07 cm/s; N_c: 2.823e+19 cm-3
Emission rate e: 10.964 1/s; capture rate at bias c_q: 1.000 1/s
z = V_a/V_0: 5.000; enhancement I0(z): 27.2399
Mean capture rate C: 27.240 1/s; peak rate: 148.41 1/s
Occupation without drive: 0.0836; with fast drive f0: 0.7130
Equivalent dc voltage: 76.44 V; peak voltage: 90.0 V
Large-z estimate of equivalent voltage: 76.21 V
Capture share within V_0 of peak: 0.8300; large-z limit: 0.8427
Fraction of cycle within V_0 of peak: 0.2048
Filling time constant under drive: 26.18 ms; recovery time constant: 83.58 ms
C*T at the drive frequency: 1.362e-08
Predicted mean shift at drive frequency: -2.48e-18
200 Hz: C*T 0.1362; integrated mean f 0.712765
  shift from f0: -2.4787e-04; second-order formula: -2.4808e-04
100 Hz: C*T 0.2724; integrated mean f 0.712023
  shift from f0: -9.8899e-04; second-order formula: -9.9233e-04
20 Hz: C*T 1.3620; integrated mean f 0.690126
  shift from f0: -2.2887e-02; second-order formula: -2.4808e-02
Slow limit of mean f: 0.32609; integrated at 0.01 Hz: 0.32609
Trap sheet density: 3.0e+11 cm-2; channel sheet density: 2.50e+12 cm-2
Rough current loss: 1.00 % undriven, 8.56 % driven
NEGLECTED EFFECTS
Doping: 1.0e+17 cm-3; channel: 250 nm; gate-drain gap: 1500 nm
Peak drain-gate voltage: 98 V; depletion length: 1025 nm
Gate-edge field: 1.912 MV/cm; rough critical field: 3.0 MV/cm
Peak field at trap: 0.20 MV/cm; tunnelling mass: 0.33 m_e
Tunnelling, exponential only (prefactor depends on the model): mean emission factor 1.0396; f 0.7050
Tunnelling exponential at gate-edge field, without prefactor: 5.31e+03
Attractive trap: barrier lowering at peak 0.1090 eV
  mean emission factor, overstated by using the full lowering in all directions: 11.90; f 0.1727
Trapped-charge shift if full: 1.399 V; f with feedback, if it acts as an equal drain-voltage shift: 0.6878
Gate amplitude 4 V, scale 8 V, antiphase: factor 17.481; f 0.6146
10 % second harmonic: factor 38.329; f 0.7776
Rough saturation speed: 2.0e+07 cm/s; transit time: 7.50 ps
Change of I0 from transit averaging: -0.165 %
At 390 K: e 5.538 1/s; f 0.8310
At 410 K: e 21.020 1/s; f 0.5644
Anisotropic mass: change of thermal speed 1.52 %
Degeneracy measure doping/N_c: 3.54e-03
Electron density needed for peak capture: 7.46e+09 cm-3
all tests passed
```
